# Oxygen chemical potential where silicon and silica coexist: verification in Python

```python
"""
Result under test: when bulk Si and SiO2 coexist, the oxygen chemical
potential counted from half an O2 molecule is x_O = dH/2, where dH is the
formation enthalpy of SiO2 per formula unit (Si + O2 -> SiO2).
Thermal corrections, the equivalent O2 pressure and the cost of an oxygen
vacancy are also found.

Symbols: x_O in eV per atom; g = thermal free energy and h = thermal enthalpy,
each counted from the ground state of its own phase, in eV; T in K; p in Pa.
Solids are sets of harmonic modes, given as (number, temperature in K).
Mode temperatures and molecular constants are rough values.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import linprog
from scipy.special import gammaln, logsumexp

KB = sc.k / sc.e                    # eV/K
DH = -9.4                           # eV per SiO2, given
DH_SIO = -1.0                       # eV per SiO molecule, rough
T_ROOM = 298.15
T = 1273.0
ATM = sc.atm
RYDBERG = sc.value("Rydberg constant times hc in eV")

SILICA = [(2, 1600.0), (2, 1100.0), (2, 600.0), (3, 230.0)]
SILICON = [(1, 220.0), (2, 650.0)]
# mass in u, rotational K, vibrational K, spin degeneracy, symmetry number
O2 = (32.0, 2.1, 2300.0, 3, 2)
SIO = (44.0, 1.0, 1800.0, 1, 1)

# ---------- phase equilibrium from energy minimization ----------
E_SI, E_O2 = -5.0, -10.0            # arbitrary absolute energies, must cancel
phase_energy = np.array([E_SI, E_O2, E_SI + E_O2 + DH,
                         E_SI + E_O2 / 2 + DH_SIO])
n_si = np.array([1.0, 0.0, 1.0, 1.0])    # Si, O2, SiO2, SiO
n_o = np.array([0.0, 2.0, 2.0, 1.0])


def mixture_energy(si, o):
    """Lowest energy of a closed mixture with given atom numbers."""
    sol = linprog(phase_energy, A_eq=np.array([n_si, n_o]), b_eq=[si, o],
                  bounds=(0, None), method="highs")
    assert sol.success
    return sol.fun


def slopes(si, o, step=0.05):
    """Chemical potentials from differences, relative to the elements."""
    mu_o = (mixture_energy(si, o + step)
            - mixture_energy(si, o - step)) / (2 * step)
    mu_si = (mixture_energy(si + step, o)
             - mixture_energy(si - step, o)) / (2 * step)
    return mu_o - E_O2 / 2, mu_si - E_SI


pin = DH / 2
coexist = [slopes(1.0, ratio) for ratio in (0.3, 1.0, 1.7)]
oxygen_rich = slopes(1.0, 2.6)
for slope_o, slope_si in coexist:
    assert abs(slope_o - pin) < 1e-6 and abs(slope_si) < 1e-6
assert abs(oxygen_rich[0]) < 1e-6 and abs(oxygen_rich[1] - DH) < 1e-6


def silica_amount(x_o):
    """Silica formed by one Si atom open to an oxygen reservoir."""
    cost = phase_energy - n_o * (E_O2 / 2 + x_o)
    sol = linprog(cost, A_eq=np.array([n_si]), b_eq=[1.0],
                  bounds=(0, None), method="highs")
    assert sol.success
    return sol.x[2]


low, high = -6.0, -3.0
assert silica_amount(low) < 0.5 < silica_amount(high)
for _ in range(30):
    middle = (low + high) / 2
    if silica_amount(middle) > 0.5:
        high = middle
    else:
        low = middle
threshold = (low + high) / 2
assert abs(threshold - pin) < 1e-5


# ---------- thermal functions ----------
def g_solid(modes, temp):
    return sum(n * KB * temp * np.log1p(-np.exp(-th / temp))
               for n, th in modes)


def h_solid(modes, temp):
    return sum(n * KB * th / np.expm1(th / temp) for n, th in modes)


def h_gas(gas, temp):
    return 3.5 * KB * temp + KB * gas[2] / np.expm1(gas[2] / temp)


def states_per_volume(gas, temp):
    mass, rot, vib, spin, sym = gas
    trans = (2 * np.pi * mass * sc.atomic_mass * sc.k * temp
             / sc.h**2) ** 1.5
    return trans * spin * temp / (sym * rot) / -np.expm1(-vib / temp)


def g_gas(gas, temp, p):
    return -KB * temp * np.log(states_per_volume(gas, temp)
                              * sc.k * temp / p)


def summed_states(gas, temp, j_max=400):
    """States per volume by explicit sums over quantum levels."""
    mass, rot, vib, spin, sym = gas
    box = 1e-7
    n = np.arange(1, 150001, dtype=float)
    unit = sc.h**2 / (8 * mass * sc.atomic_mass * box**2 * sc.k * temp)
    trans = (np.exp(-unit * n**2).sum() / box) ** 3
    # identical spinless nuclei in O2 allow odd rotational levels only
    j = np.arange(1, j_max, 2) if sym == 2 else np.arange(0, j_max)
    rotation = ((2 * j + 1) * np.exp(-rot * j * (j + 1) / temp)).sum()
    vibration = np.exp(-vib * np.arange(200) / temp).sum()
    return trans * spin * rotation * vibration


for modes in (SILICA, SILICON):
    level_sum = -KB * T * sum(
        n * np.log(np.exp(-th * np.arange(1000) / T).sum())
        for n, th in modes)
    assert abs(level_sum - g_solid(modes, T)) < 1e-9
    d = 0.05
    h_numeric = -T_ROOM**2 * (
        g_solid(modes, T_ROOM + d) / (T_ROOM + d)
        - g_solid(modes, T_ROOM - d) / (T_ROOM - d)) / (2 * d)
    assert abs(h_numeric - h_solid(modes, T_ROOM)) < 1e-6
d = 0.05
h_numeric = -T_ROOM**2 * (
    g_gas(O2, T_ROOM + d, ATM) / (T_ROOM + d)
    - g_gas(O2, T_ROOM - d, ATM) / (T_ROOM - d)) / (2 * d)
assert abs(h_numeric - h_gas(O2, T_ROOM)) < 1e-6


def thermal_shift(temp):
    silica = g_solid(SILICA, temp) - h_solid(SILICA, T_ROOM)
    silicon = g_solid(SILICON, temp) - h_solid(SILICON, T_ROOM)
    return (h_gas(O2, T_ROOM) + silica - silicon) / 2


shift_zero, shift_room, shift_hot = [thermal_shift(t)
                                     for t in (1.0, T_ROOM, T)]
pin_hot = pin + shift_hot


# ---------- equivalent pressures ----------
def oxygen_pressure(x_o):
    return ATM * np.exp((2 * x_o - g_gas(O2, T, ATM)) / (KB * T))


def mean_molecules(gas, cost, volume):
    """Canonical mean number of molecules released by the solids."""
    n = np.arange(0, 5001)
    log_w = (n * (np.log(summed_states(gas, T) * volume) - cost / (KB * T))
             - gammaln(n + 1))
    weight = np.exp(log_w - logsumexp(log_w))
    assert weight[-1] < 1e-12
    return (n * weight).sum()


p_simple = oxygen_pressure(pin)
p_hot = oxygen_pressure(pin_hot)
# ground-state energy of SiO2 -> Si + O2, from the room-temperature enthalpy
ground_cost = (-DH - h_gas(O2, T_ROOM) - h_solid(SILICON, T_ROOM)
               + h_solid(SILICA, T_ROOM))
release_cost = ground_cost + g_solid(SILICON, T) - g_solid(SILICA, T)
for p, cost, volume in ((p_simple, -DH, 1e3), (p_hot, release_cost, 1e5)):
    count = mean_molecules(O2, cost, volume)
    assert abs(count / (p * volume / (sc.k * T)) - 1) < 2e-3

# SiO vapour through the chemical potentials of Si and O
sio_ground = (DH_SIO + h_solid(SILICON, T_ROOM) + h_gas(O2, T_ROOM) / 2
              - h_gas(SIO, T_ROOM))
mu_sio = g_solid(SILICON, T) + pin_hot
p_sio = ATM * np.exp((mu_sio - sio_ground - g_gas(SIO, T, ATM)) / (KB * T))
# the same vapour from half Si + half SiO2 -> SiO, without using x_O
sio_cost = (sio_ground + ground_cost / 2
            - (g_solid(SILICA, T) + g_solid(SILICON, T)) / 2
            )
volume = 5e-18
count = mean_molecules(SIO, sio_cost, volume)
assert abs(count / (p_sio * volume / (sc.k * T)) - 1) < 2e-3

x_air = g_gas(O2, T, ATM) / 2
x_trace = g_gas(O2, T, 1e-6 * ATM) / 2
rot_shift = KB * T / 2 * abs(np.log(summed_states(O2, T, 800)
                                   / summed_states(O2, T, 400)))
assert rot_shift < 1e-9

# ---------- oxygen vacancy ----------
VACANCY_RICH = 5.5                  # eV at x_O = 0, illustrative input
SITES = 1e15                        # oxygen sites per cm2, rough
vacancy_pin = VACANCY_RICH + pin
vacancy_trace = VACANCY_RICH + x_trace
# give the removed atom to a Si-SiO2 mixture and take total energies
absolute_removal = VACANCY_RICH - E_O2 / 2
transfer = absolute_removal + mixture_energy(10, 8) - mixture_energy(10, 7)
assert abs(transfer - vacancy_pin) < 1e-6


def site_fraction(energy):
    return 1 / (1 + np.exp(energy / (KB * T)))


m = 500
k = np.arange(m + 1)
log_w = (gammaln(m + 1) - gammaln(k + 1) - gammaln(m - k + 1)
         - k * vacancy_pin / (KB * T))
enumerated = (k * np.exp(log_w - logsumexp(log_w))).sum() / m
fraction = site_fraction(vacancy_pin)
assert abs(enumerated / fraction - 1) < 1e-8

# ---------- sizes of neglected effects ----------
GLASS_EXCESS = 0.08                 # eV per SiO2, rough
STRESS, BIAXIAL = 0.3e9, 85e9       # Pa, rough
CELL = 45e-30                       # m3 per SiO2, rough
DISSOLVED = 1e18 / 5e22             # oxygen atoms per Si atom, rough
ENTHALPY_ERROR = 0.5                # eV per SiO2, trial error
glass_shift = GLASS_EXCESS / 2
strain_shift = STRESS**2 / BIAXIAL * CELL / sc.e / 2
# mu_Si = kT ln(1-x), and x_O changes by minus half of it
dissolved_shift = -KB * T * np.log1p(-DISSOLVED) / 2
error_shift = ENTHALPY_ERROR / 2
assert max(abs(shift_hot), glass_shift, strain_shift,
           dissolved_shift, error_shift) < 0.1 * abs(pin)

print(f"Formation enthalpy of SiO2, given: {DH:.1f} eV")
print(f"Pinned x_O = dH/2: {pin:.2f} eV = {pin / RYDBERG:.3f} Ry")
for ratio, value in zip((0.3, 1.0, 1.7), coexist):
    print(f"Minimized mixture, O/Si = {ratio}: x_O = {value[0]:.3f} eV")
print(f"O/Si = 2.6: x_O = {abs(oxygen_rich[0]):.3f} eV")
print(f"O/Si = 2.6: mu_Si from bulk Si = {oxygen_rich[1]:.3f} eV")
print(f"Reduction threshold found by bisection: {threshold:.3f} eV")
print(f"Anneal temperature: {T:.0f} K; kT = {KB * T:.4f} eV")
print("Rough modes (number, K), SiO2:", SILICA)
print("Rough modes (number, K), Si:", SILICON)
print("O2 (u, rot K, vib K, spin, symmetry):", O2)
print("SiO (u, rot K, vib K, spin, symmetry):", SIO)
print(f"h of O2 at 298.15 K: {h_gas(O2, T_ROOM):.3f} eV")
print(f"h of SiO2 at 298.15 K: {h_solid(SILICA, T_ROOM):.3f} eV")
print(f"h of Si at 298.15 K: {h_solid(SILICON, T_ROOM):.3f} eV")
print(f"g of SiO2 at anneal: {g_solid(SILICA, T):.3f} eV")
print(f"g of Si at anneal: {g_solid(SILICON, T):.3f} eV")
print(f"Thermal shift of x_O, T to 0: {shift_zero:+.3f} eV")
print(f"Thermal shift of x_O, 298.15 K: {shift_room:+.3f} eV")
print(f"Thermal shift of x_O, anneal: {shift_hot:+.3f} eV")
print(f"Corrected pin at anneal: {pin_hot:.2f} eV")
print(f"g of O2 at anneal, 760 Torr: {g_gas(O2, T, ATM):.3f} eV")
print(f"O2 pressure for simple pin: {p_simple / sc.torr:.1e} Torr")
print(f"O2 pressure for corrected pin: {p_hot / sc.torr:.1e} Torr")
print(f"x_O of gas at 760 Torr: {x_air:.2f} eV")
print(f"x_O of gas at 7.6e-4 Torr (1 ppm): {x_trace:.2f} eV")
print(f"Rotational cutoff 400 to 800, x_O shift: {rot_shift:.1e} eV")
print(f"Vacancy cost at x_O = 0, rough input: {VACANCY_RICH:.1f} eV")
print(f"Vacancy cost at simple pin: {vacancy_pin:.2f} eV")
print(f"Vacancy site fraction at simple pin: {fraction:.1e}")
print(f"Oxygen sites, rough input: {SITES:.0e} cm^-2")
print(f"Vacancy areal density: {fraction * SITES:.1e} cm^-2")
print(f"Vacancy cost facing 1 ppm gas: {vacancy_trace:.2f} eV")
print(f"Vacancy fraction, 1 ppm gas: {site_fraction(vacancy_trace):.1e}")
factor = site_fraction(vacancy_pin + shift_hot) / fraction
print(f"Fraction factor from adding the thermal shift of x_O alone: {factor:.1f}")
print(f"Glass excess, rough input: {GLASS_EXCESS:.2f} eV per SiO2")
print(f"Glass shift of x_O: {glass_shift:+.3f} eV")
print(f"Film stress, rough input: {STRESS / 1e9:.1f} GPa")
print(f"Biaxial modulus, rough input: {BIAXIAL / 1e9:.0f} GPa")
print(f"Volume per SiO2, rough input: {CELL * 1e27:.3f} nm^3")
print(f"Elastic shift of x_O: {strain_shift:+.1e} eV")
print(f"Dissolved O per Si, rough input: {DISSOLVED:.0e}")
print(f"Dissolved-oxygen shift of x_O: {dissolved_shift:+.1e} eV")
print(f"Trial error in dH: {ENTHALPY_ERROR:.1f} eV per SiO2")
print(f"Resulting error in x_O: {error_shift:.2f} eV")
print(f"SiO formation enthalpy, rough input: {DH_SIO:.1f} eV")
print(f"SiO pressure over Si + SiO2: {p_sio / sc.torr:.1e} Torr")
print("success")
```

Running it gives:

```
Formation enthalpy of SiO2, given: -9.4 eV
Pinned x_O = dH/2: -4.70 eV = -0.345 Ry
Minimized mixture, O/Si = 0.3: x_O = -4.700 eV
Minimized mixture, O/Si = 1.0: x_O = -4.700 eV
Minimized mixture, O/Si = 1.7: x_O = -4.700 eV
O/Si = 2.6: x_O = 0.000 eV
O/Si = 2.6: mu_Si from bulk Si = -9.400 eV
Reduction threshold found by bisection: -4.700 eV
Anneal temperature: 1273 K; kT = 0.1097 eV
Rough modes (number, K), SiO2: [(2, 1600.0), (2, 1100.0), (2, 600.0), (3, 230.0)]
Rough modes (number, K), Si: [(1, 220.0), (2, 650.0)]
O2 (u, rot K, vib K, spin, symmetry): (32.0, 2.1, 2300.0, 3, 2)
SiO (u, rot K, vib K, spin, symmetry): (44.0, 1.0, 1800.0, 1, 1)
h of O2 at 298.15 K: 0.090 eV
h of SiO2 at 298.15 K: 0.073 eV
h of Si at 298.15 K: 0.032 eV
g of SiO2 at anneal: -1.001 eV
g of Si at anneal: -0.403 eV
Thermal shift of x_O, T to 0: +0.024 eV
Thermal shift of x_O, 298.15 K: +0.007 eV
Thermal shift of x_O, anneal: -0.275 eV
Corrected pin at anneal: -4.97 eV
g of O2 at anneal, 760 Torr: -2.896 eV
O2 pressure for simple pin: 1.4e-23 Torr
O2 pressure for corrected pin: 9.1e-26 Torr
x_O of gas at 760 Torr: -1.45 eV
x_O of gas at 7.6e-4 Torr (1 ppm): -2.21 eV
Rotational cutoff 400 to 800, x_O shift: 0.0e+00 eV
Vacancy cost at x_O = 0, rough input: 5.5 eV
Vacancy cost at simple pin: 0.80 eV
Vacancy site fraction at simple pin: 6.8e-04
Oxygen sites, rough input: 1e+15 cm^-2
Vacancy areal density: 6.8e+11 cm^-2
Vacancy cost facing 1 ppm gas: 3.29 eV
Vacancy fraction, 1 ppm gas: 9.1e-14
Fraction factor from adding the thermal shift of x_O alone: 12.1
Glass excess, rough input: 0.08 eV per SiO2
Glass shift of x_O: +0.040 eV
Film stress, rough input: 0.3 GPa
Biaxial modulus, rough input: 85 GPa
Volume per SiO2, rough input: 0.045 nm^3
Elastic shift of x_O: +1.5e-04 eV
Dissolved O per Si, rough input: 2e-05
Dissolved-oxygen shift of x_O: +1.1e-06 eV
Trial error in dH: 0.5 eV per SiO2
Resulting error in x_O: 0.25 eV
SiO formation enthalpy, rough input: -1.0 eV
SiO pressure over Si + SiO2: 2.9e-03 Torr
success
```
